\section*{Newton Relaxation of Domain Walls and the Peierls Barrier}

\section{What dimensions and symmetry fix}

A ferroelectric is divided into layers of cells parallel to a 180-degree domain wall. Let $P_n$ be the polarisation of layer $n$, $P_s$ its bulk magnitude and $u_n=P_n/P_s$. If the wall stays flat, its energy per lateral cell is that of a chain,
\begin{equation}
E=V_0\sum_n(1-u_n^2)^2+\frac K2\sum_n(u_{n+1}-u_n)^2,\qquad V_0,K>0 .
\label{energy}
\end{equation}
The only parameters are two energies, so every energy difference between stationary walls has the form
\begin{equation}
\Delta E=V_0\,F(k),\qquad k=K/V_0 .
\end{equation}
The cell size enters only when $\Delta E$ is converted to an energy per area.

Symmetry supplies the candidate walls. The energy is unchanged by reversing all signs and by reflecting the chain about a site or a bond. A wall from $u=-1$ on the left to $u=+1$ on the right can therefore satisfy $u_{-n}=-u_n$ (site-centred, $u_0=0$) or $u_{1-n}=-u_n$ (bond-centred). If a configuration has such a symmetry, so has its energy gradient, and it is enough to seek equilibrium among configurations of that symmetry. Symmetry does not say which wall is stable. The Hessian does.

\section{Newton iteration and its error}

Below, energies, gradients and Hessians are in units of $V_0$ unless eV is written. Differentiating \eqref{energy} gives, for an interior cell,
\begin{align}
g_n&=4u_n(u_n^2-1)+k(2u_n-u_{n-1}-u_{n+1}),\\
H_{nn}&=12u_n^2-4+2k,\qquad H_{n,n\pm1}=-k .
\label{hess}
\end{align}
A free end has one neighbour, so $2k$ becomes $k$ there. One Newton step solves $Hd=-g$ and replaces $u$ by $u+d$. Nothing in this rule prefers low energy: it converges to saddles as readily as to minima. A descent method leaves the saddle once something breaks the antisymmetry of the profile; from an exactly antisymmetric start it can settle there too.

The coupling force is linear, so the error of a step comes from the cubic force alone:
\begin{align}
4(u_n+d_n)^3-4(u_n+d_n)={}&4u_n^3-4u_n+(12u_n^2-4)d_n\nonumber\\
&+12u_nd_n^2+4d_n^3 .
\end{align}
The terms of order zero and one cancel by $g+Hd=0$. The new residual is
\begin{equation}
g_n^{\rm new}=12u_nd_n^2+4d_n^3 .
\label{remainder}
\end{equation}
With $r=\|g\|$ and $\lambda$ the smallest eigenvalue magnitude of $H$, $\|d\|\le r/\lambda$. For $|u_n|\le1$,
\begin{equation}
r_{\rm new}\le12(r/\lambda)^2+4(r/\lambda)^3 .
\label{quadratic}
\end{equation}
Convergence is quadratic near a solution with $\lambda>0$, and deteriorates as $\lambda\to0$.

The energy converges faster than the profile. If $\eta$ is the remaining profile error, then $g\simeq H\eta$ and, to leading order,
\begin{equation}
|E-E_*|=\tfrac12|\eta^TH\eta|\simeq\tfrac12|g^TH^{-1}g|\le \frac{r^2}{2\lambda}.
\end{equation}
The diagonal of $H$ changes by about $24u_n\eta_n$, so no eigenvalue moves by more than about $24r/\lambda$. A computed sign is safe when the eigenvalue is well above this number and above rounding error.

\subsection{Starting profiles}

For a wide wall, $u_n$ becomes a smooth function $u(x)$, with $x$ in spacings, and equilibrium reads $ku''=4u(u^2-1)$. Try $u=\tanh(x/w)$. Since $u'=(1-u^2)/w$,
\begin{equation}
u''=-\frac{2u u'}w=-\frac2{w^2}u(1-u^2),\qquad
\frac{2k}{w^2}=4,\qquad w=\sqrt{k/2}.
\end{equation}
The starts are $u_n=\tanh[(n-c)/w]$ with $c=0$ for the site wall and $c=1/2$ for the bond wall. For small $k$ they turn into sharp steps, which is also the correct limit.

The chain has 41 cells, $n=-20,\dots,20$. Far from the wall put $u_n=1-\delta_n$. Linearising gives $8\delta_n=k(\delta_{n+1}+\delta_{n-1}-2\delta_n)$, so $\delta_n\propto\rho^n$ with
\begin{equation}
\rho+\rho^{-1}=2+8/k .
\end{equation}
For $k=0.5$ this gives $\rho=0.056$; for $k=4$, the widest wall treated here, $\rho=0.27$. The tail at the chain end is then of order $\rho^{20}$, about $10^{-11}$ even for $k=4$, and its effect on the energy is of second order in that.

\section{Why the energy difference is the barrier}

An energy difference between two stationary states is a barrier only if the upper one is the lowest pass. Consider any continuous path that carries the wall from the bond $(0,1)$ to the bond $(-1,0)$. Cell 0 starts with $u_0<0$ and ends with $u_0>0$, so somewhere $u_0=0$. At that point the chain separates into two halves. The right half has energy
\begin{equation}
e_R=\sum_{n\ge1}(1-u_n^2)^2+\frac k2u_1^2+\frac k2\sum_{n\ge1}(u_{n+1}-u_n)^2 .
\end{equation}
Replacing each $u_n$ by $|u_n|$ cannot raise $e_R$, because $(|a|-|b|)^2\le(a-b)^2$. For non-negative cells set $v_n=u_n^2$:
\begin{equation}
(1-u_n^2)^2=(1-v_n)^2,\quad
(u_{n+1}-u_n)^2=v_{n+1}+v_n-2\sqrt{v_nv_{n+1}} .
\end{equation}
The first expression is strictly convex. For the second, the Cauchy--Schwarz inequality gives
\begin{equation}
\sqrt{ab}+\sqrt{a'b'}\le\sqrt{(a+a')(b+b')},
\end{equation}
and $\sqrt{ab}$ scales linearly when $a$ and $b$ are scaled together; hence it is jointly concave, and its negative is convex. Thus $e_R$ is strictly convex in the $v_n$, and a stationary half-wall with all $u_n>0$ is its global minimum. The left half has the same minimum by sign reversal. The two minimising halves form the site-centred wall, so every path reaches at least $E_{\rm site}$.

The same argument limits the number of negative eigenvalues. At the stationary half-wall, $\partial e_R/\partial v_n=0$, so the chain rule gives $H_u=DH_vD$ with $D={\rm diag}(2u_n)$. The on-site term contributes $2$ to each diagonal element of $H_v$ and the coupling contributes a non-negative matrix. Hence, with cell 0 held fixed,
\begin{equation}
H_u\ge{\rm diag}(8u_n^2)>0 .
\label{bound}
\end{equation}
Releasing one coordinate can add at most one negative eigenvalue, by interlacing. In the other direction, the lowest eigenvalue cannot exceed the diagonal element
\begin{equation}
H_{00}=-4+2k .
\end{equation}
For $k<2$ a site wall with positive right half therefore has exactly one negative eigenvalue. For $k\ge2$ this trial element decides nothing and the eigenvalue must be computed.

It remains to see that a path attains the bound. One follows steepest descent from the saddle in both directions along the unstable eigenvector. If the two descents end in the adjacent bond walls, joining them gives a path whose highest energy is $E_{\rm site}$, and
\begin{equation}
E_{\rm PB}=E_{\rm site}-E_{\rm bond}.
\end{equation}

\section{Two limits}

\subsection{Weak coupling}

At $k=0$ all cells of the bond wall sit at $\pm1$. For small $k$ let the two cells beside the wall have $|u|=1-x$. Their on-site energy is $(2x-x^2)^2=4x^2-4x^3+\dots$ each. Cells further out move by $O(k^2)$ and change the energy only at $O(k^4)$. The central bond gives $\frac k2(2-2x)^2$ and the two outer bonds give $\frac k2x^2$ each, so
\begin{equation}
e_{\rm bond}=2k+(8x^2-4kx)+(3kx^2-8x^3)+O(k^4).
\end{equation}
The first bracket is least at $x=k/4$. An $O(k^2)$ error in $x$ alters it only at $O(k^4)$, so this $x$ may be used in the second bracket too:
\begin{equation}
e_{\rm bond}=2k-\frac{k^2}2+\frac{k^3}{16}+O(k^4).
\end{equation}
For the site wall the central cell costs $1$ and its two bonds cost $\frac k2(1-x)^2$ each:
\begin{align}
e_{\rm site}&=1+k+(8x^2-2kx)+(2kx^2-8x^3)+O(k^4)\nonumber\\
&=1+k-\frac{k^2}8+\frac{k^3}{64}+O(k^4),\qquad x=\frac k8 .
\end{align}
Subtracting,
\begin{equation}
\frac{E_{\rm PB}}{V_0}=1-k+\frac{3k^2}8-\frac{3k^3}{64}+O(k^4).
\label{series}
\end{equation}
The leading term is the cost of taking one cell over its own double well.

\subsection{Wide walls}

For the continuum profile, $\frac k2u'^2=(1-u^2)^2$, so both parts of the energy are equal and
\begin{equation}
\frac{E}{V_0}=2\int_{-\infty}^{\infty}{\rm sech}^4(x/w)\,dx=\frac{8w}3 .
\end{equation}
This value does not depend on the wall centre, so the continuum model has no Peierls barrier. In the chain the energy does depend on where the wall sits relative to the cells, and the barrier measures that dependence. It is not the whole difference between the sum and the integral, part of which is common to both walls.

\section{Worked example}

Take the round model values $V_0=0.10$ eV, $K=0.05$ eV, a cubic cell of edge $a=0.50$ nm and $P_s=50\ \mu{\rm C/cm^2}$. Then $k=0.50$ and $w=0.50$ spacings. The Newton residuals, in $V_0$, are
\begin{align*}
\text{site:}&\quad 0.27,\ 9.1\times10^{-3},\ 1.2\times10^{-5},\ 1.9\times10^{-11},\ 1.7\times10^{-15};\\
\text{bond:}&\quad 0.90,\ 0.28,\ 1.1\times10^{-2},\ 2.0\times10^{-5},\ 6.9\times10^{-11},\ 1.6\times10^{-15}.
\end{align*}
The last entries are at rounding level. The relaxed profiles are
\begin{align*}
\text{site, }u_0\ldots u_3:&\quad 0,\ 0.9395,\ 0.9966,\ 0.9998;\\
\text{bond, }u_1\ldots u_4:&\quad 0.8756,\ 0.9930,\ 0.9996,\ 1.0000.
\end{align*}
The weak-coupling shifts $k/8=0.0625$ and $k/4=0.125$ compare with $0.0605$ and $0.1244$.

Diagonalising $H$ gives the two lowest eigenvalues: $-0.305$ and $0.740$ eV for the site wall, $0.562$ and $0.658$ eV for the bond wall. The first is a saddle with one unstable direction, the second a minimum. The numbers can be understood from \eqref{hess}. For the site wall $H_{00}V_0=-0.300$ eV, and mixing with the neighbours lowers it slightly. The second eigenvalue respects the bound \eqref{bound}, $8(0.9395)^2V_0=0.706$ eV. For the bond wall the two central cells have $H_{11}V_0=0.620$ eV and are coupled by $-K$, which splits them to $0.570$ and $0.670$ eV before the outer cells are included.

These eigenvalues also account for the Newton record. At the third bond residual, \eqref{quadratic} with the converged $\lambda=5.62$ allows $12(0.011/5.62)^2=4.6\times10^{-5}$ for the next; the iteration gave $2.0\times10^{-5}$.

The energies per lateral cell are
\begin{align}
E_{\rm site}&=0.14706\ {\rm eV},\qquad E_{\rm bond}=0.08829\ {\rm eV},\\
E_{\rm PB}&=0.14706-0.08829=0.0588\ {\rm eV}.
\end{align}
Division by $a^2=0.25\ {\rm nm^2}$ gives $37.7\ {\rm mJ/m^2}$. The series \eqref{series} gives $0.0594$ eV through second order and $0.0588$ eV through third. Steepest descent from the saddle, displaced by $\pm0.01$ times the normalised unstable eigenvector, reached the two adjacent bond walls to within $10^{-7}$ in every $u_n$, so the difference is the barrier.

Holding $V_0$ fixed and changing $K$ gives, in units of $V_0$,
\begin{center}
\begin{tabular}{ccccc}
$k$ & $E_{\rm bond}$ & $E_{\rm PB}$ & $\lambda_{\rm bond}$ & $\lambda_{\rm site}$\\
0.1 & 0.195 & 0.904 & 7.49 & $-3.80$\\
0.5 & 0.883 & 0.588 & 5.62 & $-3.05$\\
1.0 & 1.564 & 0.325 & 3.69 & $-2.21$\\
2.0 & 2.514 & 0.0896 & 1.32 & $-0.997$\\
4.0 & 3.699 & 0.00733 & 0.147 & $-0.141$
\end{tabular}
\end{center}
where $\lambda$ is the lowest eigenvalue. At all five ratios the bond wall has no negative eigenvalue and the site wall has exactly one. At $k=4$ the continuum energy is $3.771$, which is 1.9\% above the bond-wall energy, while the barrier is only 0.2\% of that energy. The barrier is thus smaller than a one per cent error in either wall energy, and subtracting two separately computed energies gives it reliably only if their errors largely cancel. The lowest eigenvalues also approach zero, so by \eqref{quadratic} the region of fast Newton convergence can shrink. For much wider walls the chain must be lengthened, or the pull of its free ends outweighs the effect of the lattice. Even in a long chain, both the energy difference and $\lambda$ eventually fall below rounding error.

\section{Depinning field}

A field $\mathcal E$ along $+P$ adds $-f\sum_nu_n$, with $f=p\mathcal E$ and $p=P_sa^3=0.390\ e\,$nm. To find the largest force that a pinned wall can balance, fix $u_0=s$ and solve $g_n=f$ by Newton iteration for the other cells and for $f$ together. This system remains solvable at the fold, where the ordinary Hessian becomes singular. Maximising $f$ over $s$ gives $0.0902$ eV at $s=-0.506$, hence
\begin{equation}
\mathcal E_{\rm dep}=\frac{0.0902\ {\rm eV}}{0.390\ e\,{\rm nm}}=0.231\ {\rm V/nm}=2.3\ {\rm MV/cm}.
\end{equation}
Relaxing the bond wall under 98\% of this force left it pinned; under 102\% it moved.

\section{Reading the numbers for hafnia}

The parameters are rough choices in the regime of ferroelectric hafnia, where walls can be about a cell wide or less; they are not fitted to a particular wall. The model has one scalar per cell and a positive coupling, whereas real hafnia walls involve further lattice modes and depend strongly on orientation. The depth $V_0$, 25 meV per HfO$_2$ unit for four units per cell, is a chosen value and not a computed switching barrier. At fixed $k$ the barrier and the depinning field scale as $V_0$, so the comparisons below give orders of magnitude and do not explain measured coercive fields. The depinning field lies above the coercive fields of real films, roughly 1 MV/cm, and at 0.58 of a rough breakdown field of 4 MV/cm. Rigid motion is a strong assumption. A $10\times10\ {\rm nm^2}$ wall has 400 lateral cells, so at zero field its rigid barrier is $400\times0.0588=23.5$ eV, against $k_BT=0.026$ eV at 300 K. Such a wall would instead advance by local steps. With lateral coupling set equal to $K$, minimising the energy of a sheet of cells with and without a one-cell step gives a step energy $\varepsilon=0.066$ eV per cell length. A square advanced patch of side $m$ cells costs $4m\varepsilon-2p\mathcal Em^2$, whose maximum is
\begin{equation}
m_*=\frac{\varepsilon}{p\mathcal E},\qquad E_*=\frac{2\varepsilon^2}{p\mathcal E}.
\end{equation}
At 0.5 MV/cm, $m_*=3.4$ and $E_*=0.44$ eV. This is a rough estimate for so small a patch. It ignores relaxation at the corners, which lowers the energy of relaxed $3\times3$ and $4\times4$ patches by about 0.05 eV, and it ignores the pass that each added cell must cross, which raises the barrier by a similar amount. It also omits bound charge on the edges that cross the polar axis. Two adjacent charged cell faces, treated as point charges $2P_sa^2$ a distance $a$ apart, interact with about 0.23 eV at relative permittivity 30, so this omission is not small.

\subsection{Temperature, tunnelling and electrodes}

Replace $u$ by $u+\xi$, where $\xi$ is a Gaussian fluctuation of variance $\sigma^2$. The average of $u^4-2u^2$ becomes $u^4-2(1-3\sigma^2)u^2$ plus a constant, so the well depth is multiplied by $s_T^2$, with $s_T=1-3\sigma^2$. The harmonic variance $k_BT(H^{-1})_{nn}/V_0$ gives $\sigma=0.17$ in the bulk at 300 K, hence $s_T^2=0.83$. This factor estimates the softer well seen by the mean polarisation; it is not self-consistent, because $\sigma$ is taken from the original well. The harmonic $\sigma$ is also somewhat low: a thermal average over the full quartic chain, kept at $u>0$, gives $0.20$. The factor $s_T^2$ must not be applied to the barrier of a single chain, because the cell that crosses would then be averaged over its own motion. In the harmonic approximation the free-energy barrier of the chain is instead
\begin{equation}
E_{\rm PB}+\frac{k_BT}2\Bigl(\sum_{i\ge2}\ln\lambda_i^{\rm site}-\sum_{i\ge2}\ln\lambda_i^{\rm bond}\Bigr),
\end{equation}
where each sum leaves out the lowest eigenvalue. At 300 K this is $0.058$ eV, almost the same as $E_{\rm PB}$. Here $H$ is the Hessian of a single chain; lateral coupling, which is left out, would reduce $\sigma$. In the harmonic approximation the cells beside the wall fluctuate more than the bulk ($\sigma=0.21$ against $0.17$).

For tunnelling, take four oxygen ions moving 0.05 nm between $u=0$ and $u=1$, a rough inertia. The unstable eigenvalue then gives $\omega=1.4\times10^{13}$ rad/s. Near the top of a parabolic barrier, transmission at a depth $B$ below the top falls as $e^{-2\pi B/\hbar\omega}$, while the thermal population grows as $e^{B/k_BT}$. Passage over the top wins when $T>\hbar\omega/2\pi k_B=16$ K, so tunnelling is minor at 300 K.

A wall parallel to $P$ carries no bound charge, but the film surfaces do. For a short-circuited, single-domain film of thickness $t$ with an interface layer $t_i$, continuity of displacement and zero total voltage give a depolarising field $P_st_i/[\epsilon_0(\epsilon_ft_i+\epsilon_it)]$. With $t=10$ nm, $t_i=0.5$ nm, $\epsilon_f=30$ and $\epsilon_i=20$ it is 1.3 MV/cm, more than half the depinning field. This value is for a film without a wall. In a periodic pattern of equal up and down stripes, reflection about a wall reverses the polarisation, so the component of the depolarising field along the polar axis is zero on the wall plane. It has opposite signs in the cells on either side, and near the film surfaces there is also a field normal to the wall. The field acting on a wall therefore depends on the domain pattern as well as on the applied voltage.
